**Parallel-transport and Schroedinger-gauge propagation of a driven two-well model**

The program compares implicit trapezoidal steps for occupied orbitals $\Phi$ in two gauges with the same projector $P=\Phi\Phi^\dagger$. The parallel-transport gauge obeys $i\hbar\dot\Phi=H\Phi-\Phi(\Phi^\dagger H\Phi)$, where $H$ is the mean-field Hamiltonian. The program asserts that a numerical minimization of the orbital speed over all gauges reproduces this equation, and that the minimum agrees with a finite-difference derivative of $P$. It also asserts the orthonormality balance of one long step, the discrete linear-response formulas of both gauges, second-order convergence, and the independence of the parallel-transport result from the energy zero. For the smooth pulse, a parallel-transport step of 0.2 fs is as accurate as a Schroedinger-gauge step of about 0.006 fs, a ratio of 34. With the energy zero midway between the occupied levels, the ratio is about 13. After a sudden switch-on, the 0.2 fs parallel-transport step fails, with an error in $P$ about as large as the change of $P$ itself.

## Program and output

```python
"""
Result under test: among all unitary gauges of the occupied orbitals, the
parallel-transport (PT) gauge has the smallest time derivative and obeys
    i hbar dPhi/dt = H Phi - Phi (Phi^dagger H Phi).
For slow driving its implicit trapezoidal step can be much longer than the
same step in the Schroedinger gauge. Sudden driving removes this advantage.

Symbols: Phi, orb = occupied orbitals (columns); P = projector on their span;
H = Hamiltonian; G = (1-P) H Phi; tau = time step/(2 hbar).
Units: energy eV, length nm, time fs, built from SI constants.
Orbitals are stored on the grid dual to a finite plane-wave set.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp

HBAR = const.hbar / const.e * 1e15
KIN = const.hbar**2 / (2 * const.m_e) / const.e * 1e18

# Model cell
n_grid, n_occ, length = 41, 2, 1.2
dx = length / n_grid
x = (np.arange(n_grid) - n_grid // 2) * dx
wave = 2 * np.pi * np.arange(-(n_grid // 2), n_grid // 2 + 1) / length
fourier = np.exp(-1j * np.outer(wave, x)) / np.sqrt(n_grid)
kinetic = fourier.conj().T @ ((KIN * wave**2)[:, None] * fourier)
eye = np.eye(n_grid)
diag = np.arange(n_grid)
depth_a, width_a, depth_b, width_b, center = 60.0, 0.05, 30.0, 0.10, 0.30
v_ion = (-depth_a * np.exp(-(x + center)**2 / (2 * width_a**2))
         - depth_b * np.exp(-(x - center)**2 / (2 * width_b**2)))
shape = np.cos(2 * np.pi * x / length)
coupling = 0.05
photon, peak, duration = 1.0, 2.0, 12.0
omega = photon / HBAR
sample_time = 0.2


def smooth_pulse(t):
    return peak * math.sin(math.pi * t / duration)**4 * math.sin(omega * t)


def density(orb):
    return 2 * np.sum(np.abs(orb)**2, axis=1) / dx


def hamiltonian(orb, t, pulse, g, zero=0.0):
    h = kinetic.copy()
    h[diag, diag] += v_ion + pulse(t) * shape + g * density(orb) - zero
    return h


def orthonormalize(orb):
    w, v = np.linalg.eigh(orb.conj().T @ orb)
    return orb @ (v / np.sqrt(w)) @ v.conj().T


def projector(orb):
    return orb @ orb.conj().T


def pt_residual(h, orb):
    h_orb = h @ orb
    overlap = orb.conj().T @ orb
    m = np.linalg.solve(overlap, orb.conj().T @ h_orb)
    return h_orb - orb @ m, m


def pt_step(orb, t, dt, pulse, g, zero=0.0):
    """Implicit PT trapezoidal step, before orthonormalization."""
    tau = dt / (2 * HBAR)
    res, _ = pt_residual(hamiltonian(orb, t, pulse, g, zero), orb)
    rhs = orb - 1j * tau * res
    new = orb.copy()
    for iteration in range(1, 201):
        h = hamiltonian(new, t + dt, pulse, g, zero)
        res, m = pt_residual(h, new)
        f = new + 1j * tau * res - rhs
        if np.linalg.norm(f) < 1e-11:
            return new, iteration
        q = eye - projector(orthonormalize(new))
        mu, v = np.linalg.eigh((m + m.conj().T) / 2)
        qhq = q @ h @ q
        mats = eye + 1j * tau * (qhq[None] - mu[:, None, None] * eye)
        d = np.linalg.solve(mats, (q @ f @ v).T[:, :, None])[:, :, 0].T
        new = new - new @ (new.conj().T @ f) - d @ v.conj().T
    raise RuntimeError("PT step did not converge")


def schroedinger_step(orb, t, dt, pulse, g, zero=0.0):
    """Implicit trapezoidal step in the Schroedinger gauge."""
    tau = dt / (2 * HBAR)
    rhs = orb - 1j * tau * (hamiltonian(orb, t, pulse, g, zero) @ orb)
    new = orb.copy()
    for iteration in range(1, 501):
        h = hamiltonian(new, t + dt, pulse, g, zero)
        trial = np.linalg.solve(eye + 1j * tau * h, rhs)
        change = np.linalg.norm(trial - new)
        new = trial
        if change < 1e-11:
            return new, iteration
    raise RuntimeError("Schroedinger step did not converge")


def propagate(step, orb, dt, total, pulse, g, zero=0.0, sample=sample_time):
    every = round(sample / dt)
    samples, iterations = [orb.copy()], 0
    for n in range(round(total / dt)):
        orb, count = step(orb, n * dt, dt, pulse, g, zero)
        orb = orthonormalize(orb)
        iterations += count
        if (n + 1) % every == 0:
            samples.append(orb.copy())
    return samples, iterations


def explicit_reference(orb, times, pulse, g, zero, rtol=1e-12):
    """Adaptive eighth-order integration of the Schroedinger equation.

    The energy zero only changes a common phase. Each interval between
    requested times is integrated separately, so nothing is interpolated.
    """
    base = kinetic + np.diag(v_ion - zero)

    def derivative(t, y):
        o = y.reshape(n_grid, n_occ)
        local = pulse(t) * shape + g * density(o)
        return (-1j / HBAR * (base @ o + local[:, None] * o)).ravel()

    orb = orb.astype(complex)
    samples = [orb.copy()]
    for t0, t1 in zip(times[:-1], times[1:]):
        solution = solve_ivp(derivative, (t0, t1), orb.ravel(),
                             method="DOP853", rtol=rtol, atol=0.01 * rtol)
        assert solution.success
        orb = orthonormalize(solution.y[:, -1].reshape(n_grid, n_occ))
        samples.append(orb.copy())
    return samples


def max_error(first, second):
    assert len(first) == len(second)
    return max(np.linalg.norm(projector(a) - projector(b))
               for a, b in zip(first, second))


def moments(samples):
    return np.array([np.sum(density(orb) * shape) * dx for orb in samples])


# Self-consistent initial state
ground = np.zeros((n_grid, n_occ), complex)
rho = np.zeros(n_grid)
for cycle in range(500):
    h0 = kinetic + np.diag(v_ion + coupling * rho)
    energy, vectors = np.linalg.eigh(h0)
    ground = vectors[:, :n_occ]
    new_rho = density(ground)
    rho_change = np.max(np.abs(new_rho - rho))
    rho = rho + 0.6 * (new_rho - rho)
    if rho_change < 1e-11:
        break
assert rho_change < 1e-10
gap = energy[n_occ] - energy[n_occ - 1]
assert gap > 5 * photon
middle = float(np.mean(energy[:n_occ]))

# Reference trajectory; the difference estimates the looser run's error
times = sample_time * np.arange(round(duration / sample_time) + 1)
reference = explicit_reference(ground, times, smooth_pulse, coupling, middle)
looser = explicit_reference(ground, times, smooth_pulse, coupling, middle,
                            rtol=1e-10)
reference_error = max_error(reference, looser)
signal = max(np.linalg.norm(projector(o) - projector(ground))
             for o in reference)

# Numerical minimization of orbital speed at the pulse centre
t_mid = duration / 2
psi = reference[round(t_mid / sample_time)]
h_mid = hamiltonian(psi, t_mid, smooth_pulse, coupling)
psi_dot = -1j * h_mid @ psi / HBAR
generators = []
for i in range(n_occ):
    for j in range(i, n_occ):
        a = np.zeros((n_occ, n_occ), complex)
        a[i, j] += 1j
        if i != j:
            a[j, i] += 1j
        generators.append(a)
        if i != j:
            b = np.zeros((n_occ, n_occ), complex)
            b[i, j], b[j, i] = 1, -1
            generators.append(b)


def real_vector(matrix):
    return np.concatenate([matrix.real.ravel(), matrix.imag.ravel()])


columns = np.array([real_vector(psi @ a) for a in generators]).T
coefficients = np.linalg.lstsq(columns, -real_vector(psi_dot), rcond=None)[0]
best_dot = psi_dot + psi @ sum(c * a for c, a in zip(coefficients, generators))
g_mid, _ = pt_residual(h_mid, psi)
assert np.linalg.norm(best_dot + 1j * g_mid / HBAR) < 1e-8
delta = 0.002
ahead, behind = (explicit_reference(psi, [t_mid, t_mid + shift], smooth_pulse,
                                    coupling, middle)[-1]
                 for shift in (delta, -delta))
p_dot = (projector(ahead) - projector(behind)) / (2 * delta)
speed_s, speed_pt = np.linalg.norm(psi_dot), np.linalg.norm(best_dot)
speed_from_p = np.linalg.norm(p_dot) / np.sqrt(2)
assert abs(speed_from_p / speed_pt - 1) < 2e-3

# Orthonormality balance of one long implicit step
long_step = 0.2
tau_long = long_step / (2 * HBAR)
raw, _ = pt_step(psi, t_mid, long_step, smooth_pulse, coupling)
g_new, _ = pt_residual(
    hamiltonian(raw, t_mid + long_step, smooth_pulse, coupling), raw)
left = raw.conj().T @ raw + tau_long**2 * g_new.conj().T @ g_new
right = psi.conj().T @ psi + tau_long**2 * g_mid.conj().T @ g_mid
assert np.linalg.norm(left - right) < 1e-9
overlap_error = np.linalg.norm(raw.conj().T @ raw - np.eye(n_occ))


# Discrete linear response, without density feedback
def effective_photon(eps, dt, sign, gauge):
    tau = dt / (2 * HBAR)
    if gauge == "PT":
        return math.tan(sign * omega * dt / 2) / tau
    return math.tan(math.atan(tau * eps) + sign * omega * dt / 2) / tau - eps


weak, response_dt = 1e-3, 0.05
eps0, vec0 = np.linalg.eigh(kinetic + np.diag(v_ion))
occ0, empty0 = vec0[:, :n_occ], vec0[:, n_occ:]
matrix_element = weak * empty0.conj().T @ (shape[:, None] * occ0)
response_errors = {}
for gauge, step in (("PT", pt_step), ("S", schroedinger_step)):
    amplitudes = []
    for sign in (1, -1):
        shifts = np.array([effective_photon(e, response_dt, sign, gauge)
                           for e in eps0[:n_occ]])
        denominator = shifts[None, :] - (eps0[n_occ:, None]
                                         - eps0[None, :n_occ])
        amplitudes.append(0.5 * matrix_element / denominator)
    start = orthonormalize(occ0 + empty0 @ (amplitudes[0] + amplitudes[1]))
    run, _ = propagate(step, start, response_dt, 2.0,
                       lambda t: weak * math.cos(omega * t), 0.0,
                       sample=response_dt)
    largest, scale = 0.0, 0.0
    for n, orb in enumerate(run):
        phase = np.exp(-1j * omega * n * response_dt)
        predicted = amplitudes[0] * phase + amplitudes[1] * phase.conj()
        measured = empty0.conj().T @ projector(orb) @ occ0
        largest = max(largest, np.linalg.norm(measured - predicted))
        scale = max(scale, np.linalg.norm(predicted))
    response_errors[gauge] = largest / scale
    assert response_errors[gauge] < 3e-3

# Both gauges through the smooth pulse
pt_steps, s_steps = [0.2, 0.1, 0.05], [0.2, 0.05, 0.02, 0.01, 0.005]
pt_runs = {dt: propagate(pt_step, ground, dt, duration, smooth_pulse, coupling)
           for dt in pt_steps}
s_runs = {dt: propagate(schroedinger_step, ground, dt, duration,
                        smooth_pulse, coupling) for dt in s_steps}
pt_error = {dt: max_error(run[0], reference) for dt, run in pt_runs.items()}
s_error = {dt: max_error(run[0], reference) for dt, run in s_runs.items()}
pt_order = math.log2(pt_error[0.1] / pt_error[0.05])
s_order = math.log2(s_error[0.01] / s_error[0.005])
assert reference_error < 0.2 * pt_error[0.05]
assert 1.7 < pt_order < 2.3 and 1.7 < s_order < 2.3
assert pt_error[0.2] < 0.01 * signal
assert s_error[0.2] > 100 * pt_error[0.2]
equal_s_step = 0.005 * math.sqrt(pt_error[0.2] / s_error[0.005])
step_ratio = 0.2 / equal_s_step
estimated_ratio = math.sqrt(3) * abs(energy[n_occ - 1]) / photon
assert 0.5 < step_ratio / estimated_ratio < 2

# Moving the zero of energy to the mean occupied energy
pt_shifted, _ = propagate(pt_step, ground, 0.2, duration, smooth_pulse,
                          coupling, middle)
pt_shift_change = max_error(pt_shifted, pt_runs[0.2][0])
assert pt_shift_change < 1e-8
s_shifted, _ = propagate(schroedinger_step, ground, 0.02, duration,
                         smooth_pulse, coupling, middle)
s_shifted_error = max_error(s_shifted, reference)
assert s_shifted_error < s_error[0.02]
shifted_ratio = 0.2 / (0.02 * math.sqrt(pt_error[0.2] / s_shifted_error))
assert shifted_ratio > 3

# Observable: expectation of cos(2 pi x/length), summed over electrons
ref_moment = moments(reference)
moment_peak = np.max(np.abs(ref_moment - ref_moment[0]))
moment_pt = np.max(np.abs(moments(pt_runs[0.2][0]) - ref_moment))
moment_s = np.max(np.abs(moments(s_runs[0.2][0]) - ref_moment))
assert moment_pt < 0.01 * moment_peak and moment_s > 10 * moment_pt


# Sudden switch-on: oscillations at the excited transitions' energies
# now have to be resolved
def sudden(t):
    return peak


sudden_ref = explicit_reference(ground, sample_time * np.arange(11), sudden,
                                coupling, middle)
sudden_long, _ = propagate(pt_step, ground, 0.2, 2.0, sudden, coupling)
sudden_short, _ = propagate(pt_step, ground, 0.005, 2.0, sudden, coupling)
sudden_signal = max(np.linalg.norm(projector(o) - projector(ground))
                    for o in sudden_ref)
sudden_long_error = max_error(sudden_long, sudden_ref)
sudden_short_error = max_error(sudden_short, sudden_ref)
assert sudden_long_error > 0.3 * sudden_signal
assert sudden_short_error < 0.3 * sudden_long_error

print(f"Cell length: {length:.2f} nm; plane waves: {n_grid}")
print(f"Electrons: {2 * n_occ}; contact coupling: {coupling:.3f} eV nm")
print(f"Deep well: depth {depth_a:.1f} eV, width {width_a:.3f} nm, "
      f"centre {-center:.2f} nm")
print(f"Shallow well: depth {depth_b:.1f} eV, width {width_b:.3f} nm, "
      f"centre {center:.2f} nm")
print(f"Pulse: photon {photon:.2f} eV, envelope peak {peak:.2f} eV, "
      f"duration {duration:.1f} fs")
print(f"Drive period: {2 * np.pi / omega:.4f} fs")
print("Occupied energies:", *[f"{e:.4f}" for e in energy[:n_occ]], "eV")
print(f"Lowest empty energy: {energy[n_occ]:.4f} eV; gap: {gap:.4f} eV")
print(f"Orbital speed at {t_mid:.1f} fs, Schroedinger: {speed_s:.4f} 1/fs")
print(f"Orbital speed at {t_mid:.1f} fs, minimized (PT): {speed_pt:.6f} 1/fs")
print(f"PT speed from finite-difference dP/dt: {speed_from_p:.6f} 1/fs")
print(f"Overlap error of one raw 0.2 fs PT step: {overlap_error:.3e}")
print(f"Relative response-formula mismatch, PT: {response_errors['PT']:.2e}")
print(f"Relative response-formula mismatch, Schroedinger: "
      f"{response_errors['S']:.2e}")
for dt in (0.005, 0.2):
    values = [effective_photon(energy[n_occ - 1], dt, 1, g) for g in ("PT", "S")]
    print(f"Effective photon energy, upper orbital, step {dt:.3f} fs: "
          f"PT {values[0]:.5f} eV, Schroedinger {values[1]:.5f} eV")
print(f"Largest change of P in smooth pulse: {signal:.6f}")
print(f"Reference change in P on varying tolerance: {reference_error:.2e}")
for dt in pt_steps:
    print(f"PT step {dt:.3f} fs: largest error in P {pt_error[dt]:.4e}")
for dt in s_steps:
    print(f"Schroedinger step {dt:.3f} fs: largest error in P {s_error[dt]:.4e}")
print(f"Observed order: PT {pt_order:.3f}, Schroedinger {s_order:.3f}")
print(f"Schroedinger step matching PT 0.2 fs error: {equal_s_step:.5f} fs")
print(f"Equal-error step ratio: measured {step_ratio:.2f}, "
      f"estimate {estimated_ratio:.2f}")
print(f"Shifted energy zero: {middle:.4f} eV")
print(f"Change of PT result on shifting zero: {pt_shift_change:.2e}")
print(f"Shifted Schroedinger, step 0.020 fs: error in P {s_shifted_error:.4e}")
print(f"Equal-error step ratio with shifted zero (second-order scaling): "
      f"{shifted_ratio:.2f}")
print(f"Peak change of cosine moment: {moment_peak:.6f}")
print(f"Largest moment error at 0.2 fs: PT {moment_pt:.3e}, "
      f"Schroedinger {moment_s:.3e}")
for name, runs, dt in (("PT", pt_runs, 0.2), ("Schroedinger", s_runs, 0.005)):
    steps = round(duration / dt)
    print(f"{name}, step {dt:.3f} fs: {steps} steps, {runs[dt][1]} solver "
          f"iterations, {runs[dt][1] / steps:.2f} per step")
print(f"Sudden drive, 2 fs run: largest change of P {sudden_signal:.6f}")
print(f"Sudden drive, PT step 0.200 fs: error in P {sudden_long_error:.4e}")
print(f"Sudden drive, PT step 0.005 fs: error in P {sudden_short_error:.4e}")
print("OK")
```

Running it gives:

```
Cell length: 1.20 nm; plane waves: 41
Electrons: 4; contact coupling: 0.050 eV nm
Deep well: depth 60.0 eV, width 0.050 nm, centre -0.30 nm
Shallow well: depth 30.0 eV, width 0.100 nm, centre 0.30 nm
Pulse: photon 1.00 eV, envelope peak 2.00 eV, duration 12.0 fs
Drive period: 4.1357 fs
Occupied energies: -40.6771 -22.6528 eV
Lowest empty energy: -11.2092 eV; gap: 11.4436 eV
Orbital speed at 6.0 fs, Schroedinger: 70.7384 1/fs
Orbital speed at 6.0 fs, minimized (PT): 0.069737 1/fs
PT speed from finite-difference dP/dt: 0.069737 1/fs
Overlap error of one raw 0.2 fs PT step: 5.654e-06
Relative response-formula mismatch, PT: 3.66e-05
Relative response-formula mismatch, Schroedinger: 3.68e-05
Effective photon energy, upper orbital, step 0.005 fs: PT 1.00000 eV, Schroedinger 1.00708 eV
Effective photon energy, upper orbital, step 0.200 fs: PT 1.00777 eV, Schroedinger 8.47723 eV
Largest change of P in smooth pulse: 0.062195
Reference change in P on varying tolerance: 3.58e-11
PT step 0.200 fs: largest error in P 6.0805e-05
PT step 0.100 fs: largest error in P 1.4981e-05
PT step 0.050 fs: largest error in P 3.7449e-06
Schroedinger step 0.200 fs: largest error in P 1.5870e-01
Schroedinger step 0.050 fs: largest error in P 4.4277e-03
Schroedinger step 0.020 fs: largest error in P 7.0275e-04
Schroedinger step 0.010 fs: largest error in P 1.7546e-04
Schroedinger step 0.005 fs: largest error in P 4.3859e-05
Observed order: PT 2.000, Schroedinger 2.000
Schroedinger step matching PT 0.2 fs error: 0.00589 fs
Equal-error step ratio: measured 33.97, estimate 39.24
Shifted energy zero: -31.6649 eV
Change of PT result on shifting zero: 6.42e-15
Shifted Schroedinger, step 0.020 fs: error in P 1.1055e-04
Equal-error step ratio with shifted zero (second-order scaling): 13.48
Peak change of cosine moment: 0.056164
Largest moment error at 0.2 fs: PT 1.036e-05, Schroedinger 1.045e-01
PT, step 0.200 fs: 60 steps, 445 solver iterations, 7.42 per step
Schroedinger, step 0.005 fs: 2400 steps, 8761 solver iterations, 3.65 per step
Sudden drive, 2 fs run: largest change of P 0.133036
Sudden drive, PT step 0.200 fs: error in P 1.3155e-01
Sudden drive, PT step 0.005 fs: error in P 7.2685e-03
OK
```
